# When a diatomic ion etches more than an atomic ion: test program

```python
"""
Result under test: with the atomic yield law Y1(E) = A*(sqrt(E) - sqrt(Eth))
above threshold and zero below, a diatomic ion treated as two independent
atoms of energy E/2 removes more per ion than one atomic ion of energy E
if and only if E > (1 + sqrt(2))**2 * Eth, about 5.83 Eth.

E    total ion energy (eV)         Eth  atomic threshold energy (eV)
A    yield prefactor (eV^-1/2)     g    molecular prefactor relative to A
D    bond energy cost (eV)         eps  kinetic energy released to fragments (eV)
w    half-width of the sinusoidal sheath energy modulation (eV)
Yields are silicon atoms removed per ion.
"""
import numpy as np
from scipy.optimize import brentq
from scipy.constants import e, N_A, physical_constants

ETH = 16.0        # rough typical threshold, chlorine ions on chlorinated Si
A = 0.4           # rough typical prefactor
CURRENT = 1.0     # ion current density, mA/cm2
BOND = 2.5        # rough bond energy of Cl2, eV
RELEASE = 1.0     # rough fragment energy release, eV
WIDTH = 20.0      # sheath modulation half-width, eV
ROOT2 = np.sqrt(2.0)


def atom_yield(energy, eth=ETH, p=0.5):
    return A * np.maximum(energy**p - eth**p, 0.0)


def cluster_yield(energy, n=2, eth=ETH, p=0.5):
    return n * atom_yield(energy / n, eth, p)


def crossing(gap, low=2.0 * ETH, high=1.0e4):
    return brentq(gap, low, high, xtol=1e-11, rtol=1e-13)


# Main result: root search on the piecewise yields against the closed form
e_star = crossing(lambda E: cluster_yield(E) - atom_yield(E))
e_closed = (1 + ROOT2)**2 * ETH
assert abs(e_star / e_closed - 1) < 1e-9
y_star = atom_yield(e_star)
assert abs(y_star - ROOT2 * A * np.sqrt(ETH)) < 1e-8

# Dense scan: uniqueness, largest deficit, per-atom statement, ratio bound
scan = np.linspace(1.001, 200.0, 400000) * ETH
y1, y2 = atom_yield(scan), cluster_yield(scan)
gap_scan = y2 - y1
assert np.array_equal(gap_scan > 0, scan > e_closed)
worst = np.argmin(gap_scan)
assert abs(scan[worst] - 2 * ETH) < 0.02          # scan spacing is 0.008 eV
assert abs(-gap_scan[worst] - (ROOT2 - 1) * A * np.sqrt(ETH)) < 1e-3
assert np.all(y2 / 2 < y1)
assert np.all(y2 / y1 < ROOT2)
far = 1e8 * ETH
assert abs(cluster_yield(far) / atom_yield(far) - ROOT2) < 1e-3

# More atoms per ion, and other exponents of the yield law
n_ratio = {}
for n in (3, 4):
    root = crossing(lambda E: cluster_yield(E, n) - atom_yield(E), n * ETH)
    n_ratio[n] = root / ETH
    assert abs(n_ratio[n] / (1 + np.sqrt(n))**2 - 1) < 1e-9
p_cross = {}
for p in (0.4, 0.6):
    p_cross[p] = crossing(lambda E: cluster_yield(E, p=p) - atom_yield(E, p=p))
    assert abs(p_cross[p] / ETH / (2**(1 - p) - 1)**(-1 / p) - 1) < 1e-9
assert np.all(cluster_yield(scan, p=1.0) < atom_yield(scan, p=1.0))

# Molecular prefactor differs from the atomic one
g_cross = {}
for g in (0.9, 1.1, 1.2):
    g_cross[g] = crossing(lambda E: g * cluster_yield(E) - atom_yield(E))
    formula = ETH * ((2 * g - 1) / (ROOT2 * g - 1))**2
    assert abs(g_cross[g] / formula - 1) < 1e-9
wide = np.geomspace(1.01, 1e10, 20000) * ETH
assert np.all(0.70 * cluster_yield(wide) < atom_yield(wide))
assert np.any(0.72 * cluster_yield(wide) > atom_yield(wide))

# Threshold uncertainty
th_cross = {}
for eth in (12.0, 20.0):
    th_cross[eth] = crossing(
        lambda E: cluster_yield(E, eth=eth) - atom_yield(E, eth=eth), 2 * eth)
    assert abs(th_cross[eth] / eth - e_star / ETH) < 1e-8


# Bond energy paid out of the kinetic energy
def bond_crossing(D):
    return crossing(lambda E: cluster_yield(E - D) - atom_yield(E), 2 * ETH + D)


slope = (bond_crossing(0.01) - e_star) / 0.01
assert abs(slope / (2 + ROOT2) - 1) < 0.01
e_bond = bond_crossing(BOND)

# Isotropic fragment release: add velocities as vectors (atomic mass = 1)
cosines, weights = np.polynomial.legendre.leggauss(60)


def fragment_energies(E, eps):
    common, kick = np.sqrt(E), np.sqrt(eps)
    along = common + kick * cosines
    across = kick * np.sqrt(1 - cosines**2)
    return 0.5 * (along**2 + across**2)


def release_yield(E, eps):
    return 2 * np.sum(weights * atom_yield(fragment_energies(E, eps))) / 2


assert np.allclose(fragment_energies(e_star, 0.0), e_star / 2)
e_release = crossing(lambda E: release_yield(E, RELEASE) - atom_yield(E), 60.0)
first_order = -(2 / 3) * (2 + ROOT2) * RELEASE
assert abs((e_release - e_star) / first_order - 1) < 0.03  # second order in eps
frag = fragment_energies(e_star, RELEASE)
assert frag.min() > ETH
frag_low = 0.5 * (np.sqrt(e_star) - np.sqrt(RELEASE))**2
frag_high = 0.5 * (np.sqrt(e_star) + np.sqrt(RELEASE))**2
angle = np.degrees(np.arcsin(np.sqrt(RELEASE / e_star)))

# Sinusoidal modulation of the ion energy, same for both ions
phase = 2 * np.pi * (np.arange(400) + 0.5) / 400


def modulated_gap(E):
    energies = E + WIDTH * np.cos(phase)
    return np.mean(cluster_yield(energies) - atom_yield(energies))


e_mod = crossing(modulated_gap, 60.0)
assert abs((e_mod - e_star) / (WIDTH**2 / (8 * e_star)) - 1) < 0.10  # next order

# Etch rate: atom density from the lattice, checked against the molar volume
lattice = physical_constants["lattice parameter of silicon"][0]
density = 8 / lattice**3
molar_volume = physical_constants["molar volume of silicon"][0]
assert abs(density * molar_volume / N_A - 1) < 1e-5
ion_flux = CURRENT * 10 / e                       # ions per m2 per s
rate_unit = ion_flux / density * 1e9 * 60         # nm/min for unit yield

print(f"threshold Eth = {ETH:.1f} eV")
print(f"prefactor A = {A:.2f} eV^-1/2")
print(f"ion current density = {CURRENT:.1f} mA/cm2")
print(f"ion flux = {ion_flux * 1e-4:.3e} ions/(cm2 s)")
print(f"silicon atom density = {density * 1e-6:.3e} atoms/cm3")
print(f"etch rate for unit yield = {rate_unit:.2f} nm/min")
print(f"crossing ratio E*/Eth = {e_star / ETH:.4f} (dimensionless)")
print(f"crossing energy E* = {e_star:.2f} eV")
print(f"common yield at E* = {y_star:.3f} Si/ion")
print(f"common etch rate at E* = {y_star * rate_unit:.1f} nm/min")
print(f"largest deficit = {-gap_scan[worst]:.3f} Si/ion at {scan[worst]:.1f} eV")
for E in (25.0, 50.0, 100.0, 200.0):
    a, m = atom_yield(E), cluster_yield(E)
    print(f"E = {E:.0f} eV: yield Cl+ {a:.3f}, Cl2+ {m:.3f} Si/ion; "
          f"ratio Cl2+/Cl+ {m / a:.3f}")
    print(f"E = {E:.0f} eV: etch rate Cl+ {a * rate_unit:.1f}, "
          f"Cl2+ {m * rate_unit:.1f} nm/min")
for n, value in n_ratio.items():
    print(f"{n} atoms per ion: crossing ratio = {value:.3f} (dimensionless)")
for p, value in p_cross.items():
    print(f"exponent p = {p:.1f}: crossing = {value:.1f} eV, "
          f"ratio {value / ETH:.2f}")
for g, value in g_cross.items():
    print(f"molecular prefactor factor g = {g:.1f}: crossing = {value:.1f} eV")
print(f"no crossing for g at or below {1 / ROOT2:.4f} (dimensionless)")
for k in (2, 4):
    print(f"product SiCl{k}: Cl demand at E* = {k * y_star:.2f} atoms/ion, "
          f"extra atom supplies {100 / (k * y_star):.1f} %")
for eth, value in th_cross.items():
    print(f"threshold {eth:.0f} eV: crossing = {value:.1f} eV")
print(f"bond cost {BOND:.1f} eV: crossing = {e_bond:.1f} eV, "
      f"shift {e_bond - e_star:+.2f} eV")
print(f"bond-cost shift per eV, small cost = {slope:.3f} eV/eV")
print(f"fragment release {RELEASE:.1f} eV: crossing = {e_release:.1f} eV, "
      f"shift {e_release - e_star:+.2f} eV")
print(f"fragment energies at E* = {frag_low:.1f} to {frag_high:.1f} eV")
print(f"largest fragment deflection at E* = {angle:.1f} degrees")
print(f"modulation half-width {WIDTH:.0f} eV: crossing = {e_mod:.1f} eV, "
      f"shift {e_mod - e_star:+.2f} eV")
print("done: every assertion held")
```

Printed output:

```
threshold Eth = 16.0 eV
prefactor A = 0.40 eV^-1/2
ion current density = 1.0 mA/cm2
ion flux = 6.242e+15 ions/(cm2 s)
silicon atom density = 4.994e+22 atoms/cm3
etch rate for unit yield = 74.99 nm/min
crossing ratio E*/Eth = 5.8284 (dimensionless)
crossing energy E* = 93.25 eV
common yield at E* = 2.263 Si/ion
common etch rate at E* = 169.7 nm/min
largest deficit = 0.663 Si/ion at 32.0 eV
E = 25 eV: yield Cl+ 0.400, Cl2+ 0.000 Si/ion; ratio Cl2+/Cl+ 0.000
E = 25 eV: etch rate Cl+ 30.0, Cl2+ 0.0 nm/min
E = 50 eV: yield Cl+ 1.228, Cl2+ 0.800 Si/ion; ratio Cl2+/Cl+ 0.651
E = 50 eV: etch rate Cl+ 92.1, Cl2+ 60.0 nm/min
E = 100 eV: yield Cl+ 2.400, Cl2+ 2.457 Si/ion; ratio Cl2+/Cl+ 1.024
E = 100 eV: etch rate Cl+ 180.0, Cl2+ 184.2 nm/min
E = 200 eV: yield Cl+ 4.057, Cl2+ 4.800 Si/ion; ratio Cl2+/Cl+ 1.183
E = 200 eV: etch rate Cl+ 304.2, Cl2+ 359.9 nm/min
3 atoms per ion: crossing ratio = 7.464 (dimensionless)
4 atoms per ion: crossing ratio = 9.000 (dimensionless)
exponent p = 0.4: crossing = 83.8 eV, ratio 5.24
exponent p = 0.6: crossing = 107.1 eV, ratio 6.70
molecular prefactor factor g = 0.9: crossing = 137.6 eV
molecular prefactor factor g = 1.1: crossing = 74.6 eV
molecular prefactor factor g = 1.2: crossing = 64.5 eV
no crossing for g at or below 0.7071 (dimensionless)
product SiCl2: Cl demand at E* = 4.53 atoms/ion, extra atom supplies 22.1 %
product SiCl4: Cl demand at E* = 9.05 atoms/ion, extra atom supplies 11.0 %
threshold 12 eV: crossing = 69.9 eV
threshold 20 eV: crossing = 116.6 eV
bond cost 2.5 eV: crossing = 101.7 eV, shift +8.41 eV
bond-cost shift per eV, small cost = 3.414 eV/eV
fragment release 1.0 eV: crossing = 91.0 eV, shift -2.29 eV
fragment energies at E* = 37.5 to 56.8 eV
largest fragment deflection at E* = 5.9 degrees
modulation half-width 20 eV: crossing = 93.8 eV, shift +0.54 eV
done: every assertion held
```
